# Notes: hole density, mass and mean free path of boron-doped silicon from three positive readings

## The readings and the question

I have one p-type sample, boron-doped silicon at 300 K, and three readings. They are made for this exercise and rounded as data are. The uncertainties are independent standard uncertainties, and I take the temperature as free of error.

| Quantity | Reading | Uncertainty |
|---|---|---|
| conductivity $\sigma$ | 2.88 S/cm | 1 % |
| Hall coefficient $R_H$ | 123 cm³/C | 2 % |
| Seebeck coefficient $S$ | 0.679 mV/K | 0.005 mV/K |

My sign conventions are these. The elementary charge is $e>0$, so an electron carries $-e$. With $\mathbf B$ along $z$, current along $x$ and $j_y=0$, $R_H=E_y/(j_xB)$. At zero current, $\mathbf E=S\nabla T$, where $\mathbf E$ includes the gradient of the chemical potential.

I want the hole density $p$, the hole mass $m$ and the mean free path $\ell$. The assumed model is one isotropic parabolic valence band whose carriers have an energy-independent mean free path, with the lattice in equilibrium at the local temperature. What I infer are parameters of this model.

## Rewriting the nearly filled band

I start from electrons in one smooth, periodic, spin-degenerate band $\varepsilon(\mathbf k)$, with $\mathbf v=\hbar^{-1}\nabla_{\mathbf k}\varepsilon$ and no Berry-curvature term. Both $\varepsilon$ and the chemical potential $\mu$ exclude the electrostatic energy and share one origin. The occupation $f$ per spin state obeys

$$\partial_t f+\mathbf v\cdot\nabla_{\mathbf r}f-\frac e\hbar(\mathbf E+\mathbf v\times\mathbf B)\cdot\nabla_{\mathbf k}f=C .$$

Now I define

$$\mathbf k_h=-\mathbf k,\quad f_h(\mathbf k_h)=1-f(\mathbf k),\quad \varepsilon_h(\mathbf k_h)=-\varepsilon(\mathbf k),\quad \mu_h=-\mu .$$

**Velocity.** Energy and wavevector both change sign, so the two signs cancel in the first derivative:

$$\mathbf v_h=\frac1\hbar\nabla_{\mathbf k_h}\varepsilon_h=\mathbf v .$$

**Mass.** The second derivative keeps one sign:

$$(M_h^{-1})_{ij}=\frac1{\hbar^2}\frac{\partial^2\varepsilon_h}{\partial k_{h,i}\,\partial k_{h,j}}=-(M^{-1})_{ij}.$$

At a valence-band maximum the hole mass is therefore positive.

**Kinetic equation.** I have $\partial_tf=-\partial_tf_h$ and $\nabla_{\mathbf r}f=-\nabla_{\mathbf r}f_h$, but $\nabla_{\mathbf k}f=+\nabla_{\mathbf k_h}f_h$, because the minus sign of $1-f$ meets that of $\mathbf k_h=-\mathbf k$. Multiplying the electron equation by $-1$ gives

$$\partial_t f_h+\mathbf v\cdot\nabla_{\mathbf r}f_h+\frac e\hbar(\mathbf E+\mathbf v\times\mathbf B)\cdot\nabla_{\mathbf k_h}f_h=-C .$$

This is the Boltzmann equation of a charge $+e$. If $C=-(f-f^0)/\tau$, the right side becomes $-(f_h-f_h^0)/\tau$ with the same $\tau$. The equilibrium function is again a Fermi function:

$$f_h^0=1-\frac1{e^{(\varepsilon-\mu)/k_BT}+1}=\frac1{e^{(\varepsilon_h-\mu_h)/k_BT}+1}.$$

**Currents.** Let $\int$ stand for $2\int d^3k/(2\pi)^3$ over the Brillouin zone. The full band contributes $\int\mathbf v=0$ and $\int(\varepsilon-\mu)\mathbf v=\int\nabla_{\mathbf k}(\varepsilon-\mu)^2/2\hbar=0$, since both integrands are gradients of periodic functions. What remains is

$$\mathbf j=-e\int\mathbf v f=+e\int\mathbf v f_h,$$

$$\mathbf j_Q=\int(\varepsilon-\mu)\mathbf v f=\int(\varepsilon_h-\mu_h)\mathbf v f_h .$$

In the heat current two signs cancel: one from $f=1-f_h$, the other from $\varepsilon-\mu=-(\varepsilon_h-\mu_h)$.

## What the model predicts for the three readings

With the band edge at $\varepsilon_v$, I set $\varepsilon_h=-\varepsilon_v+\hbar^2k_h^2/2m$ and define

$$x=\frac{\hbar^2k_h^2}{2mk_BT},\qquad \eta=\frac{\varepsilon_v-\mu}{k_BT}.$$

I assume Boltzmann statistics, $f_h^0=e^{\eta-x}$, to be checked once $\eta$ is known. Then

$$p=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}e^{\eta}.$$

A constant mean free path means $\tau=\ell/v\propto x^{-1/2}$.

In a steady uniform state, I try $f_h=f_h^0-e\tau\,(\partial f_h^0/\partial\varepsilon_h)\,\mathbf v\cdot\mathbf G$, to first order in the electric field. The magnetic force is perpendicular to $\mathbf v$, so it does not act on functions of energy, and the kinetic equation reduces to

$$\mathbf G=\mathbf E+\frac{e\tau}{m}\mathbf G\times\mathbf B .$$

To first order in $B$ this is $\mathbf G=\mathbf E+(e\tau/m)\mathbf E\times\mathbf B$. Inserting it into the hole current, with averages

$$\langle A\rangle=\frac{\int_0^\infty A\,x^{3/2}e^{-x}dx}{\int_0^\infty x^{3/2}e^{-x}dx},$$

I get

$$\mathbf j=\frac{e^2p}{m}\left[\langle\tau\rangle\mathbf E+\frac em\langle\tau^2\rangle\mathbf E\times\mathbf B\right].$$

Setting $j_y=0$ gives $E_y=(eB/m)(\langle\tau^2\rangle/\langle\tau\rangle)E_x$, and therefore

$$R_H=\frac{r_H}{ep},\qquad r_H=\frac{\langle\tau^2\rangle}{\langle\tau\rangle^2}=\frac{\Gamma(3/2)\,\Gamma(5/2)}{\Gamma(2)^2}=\frac{3\pi}{8}.$$

The conductivity is $\sigma=epb$ with the drift mobility

$$b=\frac{e\langle\tau\rangle}{m}=\frac{4e\ell}{3\sqrt{2\pi mk_BT}} .$$

For $S$ I take $\nabla T=0$ and $B=0$ and divide the heat current by the electric current. The Kelvin relation $S=j_Q/(jT)$ then gives

$$S=\frac{k_B}{e}\left(\frac{\langle x\tau\rangle}{\langle\tau\rangle}-\eta\right)=\frac{k_B}{e}(2-\eta).$$

The sign of $R_H$ already decides something. For a band of positive-mass electrons the same steps hold with $e\to-e$ and give $R_H<0$ at any density. Such a band cannot fit my reading; the nearly filled band can.

## Inverting

The equations unwind one after another:

$$p=\frac{3\pi}{8eR_H},\qquad b=\frac{8\sigma R_H}{3\pi},\qquad \eta=2-\frac{eS}{k_B},$$

$$m=\frac{2\pi\hbar^2}{k_BT}\left(\frac{p\,e^{-\eta}}2\right)^{2/3},\qquad \ell=\frac{3b}{4e}\sqrt{2\pi mk_BT}.$$

First, the Hall reading gives $p=$ 5.98 × 10¹⁶ cm⁻³. Together with $\sigma$ it gives $b=$ 301 cm²/(V s).

Next, the Seebeck reading gives $\eta=$ −5.88, so the chemical potential lies 0.152 eV above the valence-band edge. Combining this with $p$ fixes the mass, $m=$ 0.899 electron masses. The mobility then yields $\ell=$ 20.5 nm.

### Checking two premises

*Boltzmann statistics.* The relative difference between $e^{\eta-x}$ and the Fermi function is at most $e^\eta=$ 0.00280. I also go back to electron variables, where $\varepsilon-\mu=k_BT(\eta-x)$ and $-\partial f^0/\partial\varepsilon=f^0(1-f^0)/k_BT$. Charge $-e$ and full Fermi statistics give

$$S=-\frac{k_B}{e}\,\frac{\int_0^\infty x(\eta-x)f^0(1-f^0)\,dx}{\int_0^\infty x f^0(1-f^0)\,dx}.$$

With the inferred $\eta$ this is 0.6791 mV/K. It has the sign of the reading and differs from it by less than the stated uncertainty.

*No conduction electrons.* I use the compiled gap of silicon, $E_g=$ 1.12 eV at 300 K (Wing 2021). The occupation of the conduction-band edge by electrons, divided by that of the valence-band edge by holes, is $e^{-E_g/k_BT-2\eta}=$ 2.0 × 10⁻¹⁴. For a conduction band with the same mass and mean free path as the model's valence band, this would also be the ratio of electron to hole conductivity.

## How the data errors carry through

I take logarithms of the inversion formulas. They are linear in $\ln\sigma$, $\ln R_H$ and $S$, so the coefficients below are constants:

$$d\ln p=-d\ln R_H,\qquad d\ln b=d\ln\sigma+d\ln R_H,$$

$$d\ln m=-\tfrac23\,d\ln R_H+\tfrac23\,\frac{e}{k_B}dS,$$

$$d\ln\ell=d\ln\sigma+\tfrac23\,d\ln R_H+\tfrac13\,\frac{e}{k_B}dS .$$

The last line follows from $\ell\propto b\,m^{1/2}$: half of the mass error enters, and its Hall part partly cancels that of the mobility.

Let $u_\sigma$ and $u_R$ be the small relative uncertainties, and let $a=e\,u_S/k_B$, where $u_S$ is the absolute uncertainty of $S$. Here $a=$ 0.0580. For independent errors,

$$u_m^2=\tfrac49(u_R^2+a^2),\qquad u_\ell^2=u_\sigma^2+\tfrac49u_R^2+\tfrac19a^2 .$$

| Inferred quantity | Value | Relative uncertainty |
|---|---|---|
| $p$ | 5.98 × 10¹⁶ cm⁻³ | 2.0 % |
| $b$ | 301 cm²/(V s) | 2.2 % |
| $m/m_e$ | 0.899 | 4.1 % |
| $\ell$ | 20.5 nm | 2.6 % |

The Seebeck uncertainty contributes more to $u_m$ than the Hall uncertainty does, so a better thermovoltage reading is my first choice for improving the mass.

The errors of $m$ and $\ell$ are correlated, since both contain $R_H$ and $S$:

$$\mathrm{cov}(\ln m,\ln\ell)=\tfrac29a^2-\tfrac49u_R^2 .$$

The correlation coefficient is 0.55. I must keep it when I recombine the parameters. If I computed $b\propto\ell\,m^{-1/2}$ and treated the two errors as independent, I would assign the mobility 3.3 %. With the covariance, the $S$ terms cancel and I recover 2.2 %.

## The error the readings do not show

The table takes the energy dependence of $\tau$ as given. To see what that costs, I let $\tau\propto x^r$ and keep the readings fixed. The same integrals give

$$r_H(r)=\frac{\Gamma(2r+5/2)\,\Gamma(5/2)}{\Gamma(r+5/2)^2},\qquad \eta=r+\tfrac52-\frac{eS}{k_B}.$$

Since $p\propto r_H$ and $m\propto(r_He^{-r})^{2/3}$, differentiation at $r=-1/2$, with $\psi$ the digamma function, yields

$$\frac{d\ln p}{dr}=2\psi(3/2)-2\psi(2)=2-4\ln2,$$

$$\frac{d\ln m}{dr}=\tfrac23(1-4\ln2).$$

For an assumed error of 0.1 in the exponent, the first-order shifts are −7.7 % in $p$ and −12 % in $m$. Both exceed in magnitude the uncertainties carried over from the readings. The three readings cannot correct this: at each $r$ near $-1/2$ the formulas return some $p$, $m$ and scattering strength that reproduce all three. To infer $r$ as well, I need a fourth, independent reading.